# Curvature inside and outside a circular film patch

## Statement

A free disc of radius $R$ and thickness $h_s$, with Young's modulus $E$ and Poisson's ratio $\nu$, carries on one face a concentric film patch of radius $a<R$ and thickness $h_f$. The film is under a uniform equibiaxial stress $\sigma_f$, counted positive in tension. Its force per unit length is $f=\sigma_f h_f$.

Let $r$ be the distance from the axis. The coordinate $z$ runs from the midplane of the disc towards the film, so that the coated face lies at $z=h_s/2$. The deflection $w(r)$ is the displacement of the midplane along $z$, and a prime denotes $d/dr$. The radial and hoop curvatures are

$$\kappa_r=w'',\qquad \kappa_\theta=\frac{w'}{r}.$$

With these conventions a positive curvature makes the coated face concave. Define

$$\kappa_0=\frac{3f(1-\nu^2)}{Eh_s^2},\qquad \beta=\frac{1-\nu}{1+\nu}.$$

**Inside the patch** ($r<a$) the two curvatures are equal and uniform:

$$\kappa_r=\kappa_\theta=\kappa_{\rm in}=\frac{3f(1-\nu^2)}{Eh_s^2}\left[1+\frac{1-\nu}{1+\nu}\,\frac{a^2}{R^2}\right].\tag{1}$$

**Outside the patch** ($a<r\le R$) they differ:

$$\kappa_r=\kappa_0\left(\beta\frac{a^2}{R^2}-\frac{a^2}{r^2}\right),\qquad \kappa_\theta=\kappa_0\left(\beta\frac{a^2}{R^2}+\frac{a^2}{r^2}\right).\tag{2}$$

**At the edge of the patch** the hoop curvature is continuous, and the radial curvature jumps by an amount that depends on neither $a$ nor $R$:

$$\kappa_r(a^+)-\kappa_r(a^-)=-2\kappa_0=-\frac{6f(1-\nu^2)}{Eh_s^2}.\tag{3}$$

Here $a^-$ and $a^+$ denote the limits from inside and from outside.

## Premises

Equations (1) to (3) hold under the following premises.

1. **Substrate.** The disc is homogeneous, linearly elastic, and flat and unstressed without the film. Its response to stresses in its plane is isotropic, with $E>0$ and $-1<\nu<1$.
2. **Thin plate.** The thickness $h_s$ is small compared with $a$ and $R-a$, and the disc is treated as a Kirchhoff plate at every radius, including $r=a$. Normals to the midplane stay straight and normal to it, and the strain energy is that of plane stress.
3. **Small deformation.** The strains are taken to be linear in the displacements.
4. **Film.** The film is a membrane without bending stiffness, bonded to the disc and located in the plane $z=h_s/2$, which presupposes $h_f\ll h_s$. In the deformed state it carries the same force $f$ per unit length at every point and in every in-plane direction.
5. **Free disc.** No external force or moment acts on the faces or on the rim.

The proof treats $f$ as prescribed. A later section shows that an elastic film with a uniform misfit strain satisfies premise 4, and finds its $f$.

## Proof

### Step 1. Uniqueness and symmetry

Equilibrium is the state of least total potential energy. In plane stress with principal strains $\varepsilon_1$ and $\varepsilon_2$, the energy of the substrate per unit volume is

$$W=\frac{E}{2(1-\nu^2)}\left(\varepsilon_1^2+2\nu\varepsilon_1\varepsilon_2+\varepsilon_2^2\right)=\frac{E(\varepsilon_1+\varepsilon_2)^2}{4(1-\nu)}+\frac{E(\varepsilon_1-\varepsilon_2)^2}{4(1+\nu)}.\tag{4}$$

By premise 1 both coefficients in the last form are positive. When the strains of the coated face change, the energy of the film changes by $f(\delta\varepsilon_1+\delta\varepsilon_2)$ per unit area, so a prescribed $f$ contributes a term linear in the strains. A positive definite quadratic form plus a linear term is strictly convex. A stationary state is therefore the minimum, and its strain field is unique.

Rotations about the axis and reflections in planes containing the axis leave the problem unchanged, so they leave this unique strain field unchanged. Apart from a rigid motion, the midplane then has a radial displacement $u(r)$, a deflection $w(r)$ and no circumferential displacement. The principal directions are radial and circumferential. We fix the vertical position by $w(0)=0$.

### Step 2. Strain energy of the substrate

Write $\varphi=w'$ for the slope, so that $\kappa_r=\varphi'$ and $\kappa_\theta=\varphi/r$. By premises 2 and 3 a normal tilts through the angle $\varphi$, and its point at height $z$ moves radially by $u-z\varphi$. The radial strain is the derivative of this displacement, and the hoop strain is the displacement divided by $r$:

$$\varepsilon_r=u'-z\varphi',\qquad \varepsilon_\theta=\frac{u}{r}-z\frac{\varphi}{r}.\tag{5}$$

Insert (5) in (4) and integrate over $-h_s/2\le z\le h_s/2$. The products of $u$ with $\varphi$ are odd in $z$ and integrate to zero. The terms in $u$ acquire the factor $\int dz=h_s$, and those in $\varphi$ the factor $\int z^2dz=h_s^3/12$. With the area element $2\pi r\,dr$ the energy of the substrate is

$$U_{\rm sub}=\pi K\,Q[u]+\pi D\,Q[\varphi],$$

where, for any function $g(r)$,

$$Q[g]=\int_0^R\left(g'^2+2\nu\,\frac{g g'}{r}+\frac{g^2}{r^2}\right)r\,dr,$$

and the stretching and bending stiffnesses are

$$K=\frac{Eh_s}{1-\nu^2},\qquad D=\frac{Eh_s^3}{12(1-\nu^2)}.$$

A finite value of $Q[g]$ requires $g$ to be continuous, since a step would make the integral of $g'^2$ diverge. It also requires $g(0)=0$, because of the term $g^2/r^2$. Thus $u$ and $\varphi$ are continuous and vanish on the axis, while their derivatives are allowed to jump.

### Step 3. Energy of the film

By Step 1 the film contributes $f(\varepsilon_r+\varepsilon_\theta)$ per unit area, with the strains taken at $z=h_s/2$. Since $(g'+g/r)\,r=(rg)'$, the integral over the patch reduces to its value at the edge:

$$U_f=2\pi f\int_0^a(\varepsilon_r+\varepsilon_\theta)\,r\,dr=2\pi a f\,u(a)-2\pi a m\,\varphi(a),\qquad m=\frac{fh_s}{2}.$$

The patch therefore acts on the disc as two line loads on the circle $r=a$. One is a radial force $f$ per unit length, directed inwards for a tensile film. The other is a moment $m$ per unit length, equal to that force times its lever arm about the midplane.

The total energy separates into a stretching part and a bending part,

$$U_{\rm str}=\pi K\,Q[u]+2\pi a f\,u(a),\qquad U_{\rm bend}=\pi D\,Q[\varphi]-2\pi a m\,\varphi(a).\tag{6}$$

The two parts contain different unknown functions and are minimised separately. The curvatures follow from the second.

### Step 4. Equilibrium conditions

Define the bending moments per unit length carried by the substrate,

$$M_r=D\left(\varphi'+\nu\frac{\varphi}{r}\right),\qquad M_\theta=D\left(\frac{\varphi}{r}+\nu\varphi'\right).\tag{7}$$

A continuous variation $\delta\varphi$ with $\delta\varphi(0)=0$ changes the bending energy by

$$\frac{\delta U_{\rm bend}}{2\pi}=\int_0^R\left(rM_r\,\delta\varphi'+M_\theta\,\delta\varphi\right)dr-a\,m\,\delta\varphi(a).$$

Because $M_r$ may jump at $r=a$, the first term is integrated by parts on $(0,a)$ and on $(a,R)$ separately:

$$\frac{\delta U_{\rm bend}}{2\pi}=\int_0^R\left[M_\theta-(rM_r)'\right]\delta\varphi\,dr+a\left[M_r(a^-)-M_r(a^+)-m\right]\delta\varphi(a)+R\,M_r(R)\,\delta\varphi(R).$$

This must vanish for every $\delta\varphi$. Variations that vanish at $a$ and at $R$ give, within each of the two regions,

$$(rM_r)'=M_\theta.\tag{8}$$

The values $\delta\varphi(a)$ and $\delta\varphi(R)$ can then be chosen independently, which gives the conditions at the edge of the patch and at the rim:

$$M_r(a^-)-M_r(a^+)=m,\qquad M_r(R)=0.\tag{9}$$

### Step 5. General solution

When (7) is inserted in (8), the terms in $\nu$ cancel:

$$(rM_r)'-M_\theta=D\left(r\varphi''+\varphi'-\frac{\varphi}{r}\right)=Dr\left(\varphi'+\frac{\varphi}{r}\right)'=0.$$

The sum $\kappa_r+\kappa_\theta=(r\varphi)'/r$ is therefore constant in each region. A second integration shows that $\varphi$ is a combination of $r$ and $1/r$. The term in $1/r$ is excluded inside the patch by $\varphi(0)=0$, so

$$\varphi=Ar\quad(r<a),\qquad \varphi=Br+\frac{G}{r}\quad(r>a),\tag{10}$$

with three constants $A$, $B$ and $G$. By (7) the radial moment is

$$M_r=D(1+\nu)A\quad(r<a),\qquad M_r=D\left[(1+\nu)B-(1-\nu)\frac{G}{r^2}\right]\quad(r>a).$$

### Step 6. The constants

Continuity of the slope at $r=a$ and the two conditions (9) read, in this order,

$$A-B=\frac{G}{a^2},$$

$$(1+\nu)(A-B)+(1-\nu)\frac{G}{a^2}=\frac{m}{D},$$

$$(1+\nu)B=(1-\nu)\frac{G}{R^2}.$$

Substituting the first equation in the second gives $2G/a^2=m/D$. The definitions of $m$ and $D$ give

$$\frac{m}{2D}=\frac{fh_s}{4}\cdot\frac{12(1-\nu^2)}{Eh_s^3}=\kappa_0.$$

Hence $G=\kappa_0a^2$. The third equation then fixes $B$, and the first fixes $A$:

$$G=\kappa_0a^2,\qquad B=\kappa_0\beta\frac{a^2}{R^2},\qquad A=\kappa_0\left(1+\beta\frac{a^2}{R^2}\right).\tag{11}$$

### Step 7. The curvatures and the jump

Inside the patch (10) gives $\varphi'=\varphi/r=A$, which is (1). Outside it gives $\varphi'=B-G/r^2$ and $\varphi/r=B+G/r^2$, which is (2).

At the edge, $\kappa_\theta(a^+)=B+\kappa_0=A$, so the hoop curvature is continuous. The radial curvature changes from $A=B+\kappa_0$ to $B-\kappa_0$, which is (3). This completes the proof.

The independence of the jump from $a$ and $R$ can also be read from the edge conditions alone. The hoop curvature $\varphi/r$ is continuous because the slope is. By (7) the whole step $m$ in the radial moment must then be supplied by $D\kappa_r$, so that $\kappa_r$ falls by $m/D=2\kappa_0$ on crossing the edge outwards.

## Consequences

### Shape of the disc

Outside the patch, half the sum and half the difference of the curvatures (2) are

$$\frac{\kappa_r+\kappa_\theta}{2}=\kappa_0\beta\frac{a^2}{R^2},\qquad \frac{\kappa_\theta-\kappa_r}{2}=\kappa_0\frac{a^2}{r^2}.$$

The first is uniform and tends to zero as $R\to\infty$ at fixed $a$. The second does not contain $R$ and decays as the inverse square of the distance from the axis.

For $\nu>0$ we have $\beta<1$, so that $\beta/R^2<1/r^2$ throughout the bare annulus. There $\kappa_r$ has the sign opposite to $f$, while $\kappa_\theta$ has the sign of $f$. The disc is then a bowl or a dome under the patch and is saddle-shaped at every point outside it. The magnitude of the slope rises up to $r=a$ and falls beyond. At the rim $\kappa_r=-\nu\kappa_\theta$, as $M_r(R)=0$ requires.

Integrating (10) from $w(0)=0$, with $w$ continuous at $r=a$, gives

$$w=\tfrac12\kappa_{\rm in}r^2\quad(r\le a),\qquad w=\kappa_0a^2\left[\frac12+\ln\frac{r}{a}+\frac{\beta r^2}{2R^2}\right]\quad(r\ge a).\tag{12}$$

Since $(1+\beta)/2=1/(1+\nu)$, the height of the rim above the centre, called the bow, is

$$w(R)=\kappa_0a^2\left[\frac{1}{1+\nu}+\ln\frac{R}{a}\right].\tag{13}$$

### Relation to Stoney's formula

In the limit $a\to R$, equation (1) becomes Stoney's formula for a fully coated disc,

$$\kappa_S=\frac{2\kappa_0}{1+\nu}=\frac{6f(1-\nu)}{Eh_s^2}.$$

For a patch with the same $f$,

$$\frac{\kappa_{\rm in}}{\kappa_S}=\frac{1+\nu}{2}+\frac{1-\nu}{2}\,\frac{a^2}{R^2}.\tag{14}$$

This ratio rises linearly with the covered fraction $a^2/R^2$, from $(1+\nu)/2$ for a vanishingly small patch to 1 for full coverage. The deficit is caused by the bare annulus, which has to bend with the coated part. By Step 5 and (11) the radial moment on its inner boundary is

$$M_r(a^+)=-\frac{1-\nu}{2}\left(1-\frac{a^2}{R^2}\right)m.$$

The moment left to bend the coated part is $M_r(a^-)=m+M_r(a^+)$, which is $m$ times the ratio (14).

A curvature $\kappa_{\rm in}$ inserted in Stoney's formula therefore returns $f$ multiplied by the ratio (14). The force itself follows by inverting (1) or (3):

$$f=\frac{Eh_s^2\,\kappa_{\rm in}}{3(1-\nu^2)\left(1+\beta a^2/R^2\right)}=\frac{Eh_s^2\left[\kappa_r(a^-)-\kappa_r(a^+)\right]}{6(1-\nu^2)}.\tag{15}$$

Stoney's formula does hold between averages over the whole disc. Using $(\kappa_r+\kappa_\theta)\,r=(r\varphi)'$, the continuity of $\varphi$ and $\varphi(R)=\kappa_0(1+\beta)a^2/R$, we find

$$\bar\kappa=\frac{1}{\pi R^2}\int_0^R\frac{\kappa_r+\kappa_\theta}{2}\,2\pi r\,dr=\frac{\varphi(R)}{R}=\kappa_S\frac{a^2}{R^2}.\tag{16}$$

This is the Stoney curvature for the area-averaged force $fa^2/R^2$.

### Stretching, and the force in an elastic film

In (6) the bending energy turns into the stretching energy under the replacements $\varphi\to u$, $D\to K$ and $m\to-f$. The solution $\varphi$ is proportional to $m/D$, so

$$u=-\frac{f/K}{m/D}\,\varphi=-\frac{h_s}{6}\,\varphi.$$

By (5) the strains are $\varepsilon_r=-(z+h_s/6)\kappa_r$ and $\varepsilon_\theta=-(z+h_s/6)\kappa_\theta$. Both vanish on the surface $z=-h_s/6$, inside and outside the patch. On the coated face under the patch they have the common value

$$\varepsilon_{\rm top}=-\frac23h_s\kappa_{\rm in}=-\frac{2f}{K}\left(1+\beta\frac{a^2}{R^2}\right).\tag{17}$$

Now let the film be a linearly elastic membrane, isotropic in its plane, with biaxial modulus $Y_f$ (the ratio of equibiaxial stress to equibiaxial strain). Let it have a uniform equibiaxial misfit strain $\varepsilon_m$, defined as the elastic strain it would have on an undeformed substrate. The strain (17) is uniform and equibiaxial, so the film's elastic strain $\varepsilon_m+\varepsilon_{\rm top}$ is uniform and equibiaxial too. Premise 4 is thus satisfied, with

$$f=Y_fh_f(\varepsilon_m+\varepsilon_{\rm top}).$$

Inserting (17) and solving for $f$ gives

$$f=\frac{f_0}{1+\eta},\qquad f_0=Y_fh_f\varepsilon_m,\qquad \eta=\frac{2Y_fh_f}{K}\left(1+\beta\frac{a^2}{R^2}\right).\tag{18}$$

The elastic energy of the membrane is convex in the strains, so the uniqueness argument of Step 1 applies to the coupled system. Equations (1) to (3), with $f$ from (18), are its equilibrium state.

## Numerical illustration: a gold pad on a thinned silicon disc

A Si disc of radius 5 mm is thinned to 50 µm. It carries at its centre an Au pad of radius 0.5 mm and thickness 0.5 µm, and the whole is at 293 K. The model assumes that both solids are crystals with a (111) plane parallel to the faces, and that the pad is linearly elastic with bulk constants. The pad is taken to be free of stress at a temperature higher by an assumed $\Delta T$ = 40 K. The stresses and curvatures below belong to this model.

The compiled values in the table are treated as constant over that interval. The stiffnesses are from Oses (2018) for Si and from Blaschke for Au, and the linear expansion coefficients $\alpha$ are from Kaye and Laby Online (NPL).

| Solid | $C_{11}$ (GPa) | $C_{12}$ (GPa) | $C_{44}$ (GPa) | $\alpha$ (ppm/K) |
|---|---|---|---|---|
| Si | 165.64 | 63.94 | 79.51 | 2.6 |
| Au | 192.44 | 162.98 | 42 | 14.2 |

**In-plane elastic constants.** The compliances of a cubic crystal follow from $S_{11}-S_{12}=1/(C_{11}-C_{12})$, $S_{11}+2S_{12}=1/(C_{11}+2C_{12})$ and $S_{44}=1/C_{44}$. Put $S_0=S_{11}-S_{12}-S_{44}/2$. By Hooke's law, a uniaxial stress $\sigma$ along the unit vector $\mathbf n$ produces along the unit vector $\mathbf t$ the normal strain

$$\sigma\left[S_{12}+\tfrac12S_{44}(\mathbf n\cdot\mathbf t)^2+S_0\sum_i n_i^2t_i^2\right],$$

with components referred to the cube axes.

For $\mathbf n$ in the (111) plane, $\sum n_i=0$ and $\sum n_i^2=1$ give $\sum n_i^4=1/2$. For $\mathbf t$ in that plane and perpendicular to $\mathbf n$, the two vectors and the plane's normal form an orthonormal basis, so $n_i^2+t_i^2=2/3$ and $\sum n_i^2t_i^2=2/3-1/2=1/6$. The shear strain between $\mathbf n$ and $\mathbf t$ is proportional to $\sum n_i^3t_i$. This sum vanishes, being a quarter of the rate of change of the constant $\sum n_i^4$ as $\mathbf n$ turns towards $\mathbf t$. The in-plane response is therefore isotropic, as premise 1 requires, with

$$\frac1E=S_{11}-\frac{S_0}{2},\qquad \frac{\nu}{E}=-S_{12}-\frac{S_0}{6}.$$

For the Si disc these give $E$ = 169 GPa and $\nu$ = 0.262, so that $\beta$ = 0.585. The same formulas with the Au constants give the biaxial modulus $E/(1-\nu)$ of the pad, $Y_f$ = 190 GPa.

**Film force.** On cooling, the free pad would contract more than the disc, so the bonded pad is in tension. Its misfit strain is $\varepsilon_m=(\alpha_{\rm Au}-\alpha_{\rm Si})\Delta T$ = 4.64 × 10⁻⁴. Equation (18) gives $f_0$ = 44.2 N/m and $\eta$ = 0.0211. Hence $f$ = 43.2 N/m and $\sigma_f$ = 86.5 MPa.

**Curvatures.** The curvature scale is $\kappa_0$ = 0.286 m⁻¹. Equations (1), (2) and (12) give the following values.

| Position | $\kappa_r$ (m⁻¹) | $\kappa_\theta$ (m⁻¹) | $w$ (nm) |
|---|---|---|---|
| $r=0$ | 0.288 | 0.288 | 0 |
| $r=a^-$ | 0.288 | 0.288 | 36.0 |
| $r=a^+$ | −0.284 | 0.288 | 36.0 |
| $r=2a$ | −0.0698 | 0.0732 | 86.2 |
| $r=R$ | −0.00119 | 0.00453 | 221 |

Under the pad the disc is a bowl with a radius of curvature of 3.48 m. At the pad's edge the radial curvature drops by 0.572 m⁻¹ and changes sign, while the hoop curvature keeps its value. Of the bow (13), 84% accumulates in the bare annulus. The mean curvature (16) of the whole disc is 0.00453 m⁻¹.

The ratio (14) is 0.635. Stoney's formula applied to the curvature under the pad would thus return a stress of 54.9 MPa, whereas either form of (15) returns the pad's stress of 86.5 MPa.